# The one-phonon sum rule of an anharmonic crystal

**Conventions.** A Bravais crystal has $N$ atoms of mass $M$ at positions $\mathbf r_l=\mathbf R_l+\mathbf u_l$, where $\mathbf R_l$ is the mean position, so $\langle\mathbf u_l\rangle=0$. The Hamiltonian is
$$H=\sum_l\frac{\mathbf p_l^2}{2M}+V(\mathbf r_1,\dots,\mathbf r_N),$$
with a real potential $V$ of any form, which includes the forces that hold the crystal in place. There is no magnetic field, and $\langle\dots\rangle$ is the average in thermal equilibrium. For a wave vector $\mathbf Q$ of length $Q$, the symbols $u_l$ and $p_l$ denote the components of $\mathbf u_l$ and $\mathbf p_l$ along $\mathbf Q$. With unit scattering length, the dynamic structure factor per atom is
$$S(\mathbf Q,\omega)=\frac1{2\pi N}\int_{-\infty}^{\infty}dt\,e^{i\omega t}\sum_{ll'}e^{-i\mathbf Q\cdot(\mathbf R_l-\mathbf R_{l'})}\big\langle e^{-iQu_l(t)}e^{iQu_{l'}(0)}\big\rangle .$$
Positive $\hbar\omega$ is energy given to the crystal. The first frequency moments used below are taken to exist. All sites are equivalent, so
$$d(\mathbf Q)=\big|\langle e^{iQu_l}\rangle\big|$$
is the same for every $l$. The Debye-Waller factor is $d^2=e^{-2W}$, which defines $W$ for $d>0$.

## Problem 1. Motion at short times

Define $G_{ll'}(s,s';t)=\langle e^{su_l(t)}e^{s'u_{l'}(0)}\rangle$. Show that
$$\frac{\partial G_{ll'}}{\partial t}\bigg|_{t=0}=-\frac{i\hbar}{2M}\,ss'\,\delta_{ll'}\,G_{ll'}(s,s';0).$$

**Solution.** The potential commutes with $e^{su_l}$. From $p_le^{su_l}=e^{su_l}(p_l-i\hbar s)$ follows
$$[H,e^{su_l}]=\frac1{2M}\,e^{su_l}\left(-2i\hbar s\,p_l-\hbar^2s^2\right).$$
Multiply by $e^{s'u_{l'}}$ from the right and move $p_l$ past it. With $g=e^{su_l+s'u_{l'}}$,
$$[H,e^{su_l}]\,e^{s'u_{l'}}=\frac{1}{2M}\,g\left(-2i\hbar s\,p_l-2\hbar^2ss'\delta_{ll'}-\hbar^2s^2\right).$$

The average $\langle g\,p_l\rangle$ follows from time-reversal symmetry. In the position representation the equilibrium density operator is real and symmetric. For real $g$ the operator $gp_l+p_lg$ is Hermitian and imaginary, hence antisymmetric, and its average vanishes. Linearity extends this to complex $g$. Therefore
$$\langle g\,p_l\rangle=-\tfrac12\langle[p_l,g]\rangle=\frac{i\hbar}2\,(s+s'\delta_{ll'})\langle g\rangle .$$
Insertion gives
$$\big\langle[H,e^{su_l}]e^{s'u_{l'}}\big\rangle=\frac{\hbar^2}{2M}\left(s^2+ss'\delta_{ll'}-2ss'\delta_{ll'}-s^2\right)\langle g\rangle=-\frac{\hbar^2}{2M}ss'\delta_{ll'}\langle g\rangle .$$
The Heisenberg equation $\dot A=(i/\hbar)[H,A]$ supplies the factor $i/\hbar$, and the stated result follows. The potential has dropped out.

## Problem 2. The full f-sum rule

Find $\int\omega S(\mathbf Q,\omega)\,d\omega$ over all frequencies.

**Solution.** If $S(\omega)=(1/2\pi)\int dt\,e^{i\omega t}C(t)$, then $C(t)=\int d\omega\,e^{-i\omega t}S(\omega)$, and so
$$\int_{-\infty}^{\infty}\omega S(\omega)\,d\omega=i\,\dot C(0).$$
Put $s=-iQ$ and $s'=iQ$ in Problem 1, so that $ss'=Q^2$. Pairs with $l\ne l'$ give nothing. For $l=l'$ the two exponentials cancel at $t=0$, so $G_{ll}=1$. The $N$ equal terms, divided by $N$, give
$$\int_{-\infty}^{\infty}\omega S(\mathbf Q,\omega)\,d\omega=\frac{\hbar Q^2}{2M}.$$

## Problem 3. The pure one-phonon part

Separate from $S$ the part that contains a single displacement at each of the two times, and find its first moment.

**Solution.** Expand the logarithm of $G$ in powers of $s$ and $s'$:
$$\ln G_{ll'}=\ln\langle e^{su_l}\rangle+\ln\langle e^{s'u_{l'}}\rangle+\sum_{m,n\ge1}\frac{s^m s'^n}{m!\,n!}\,\kappa^{mn}_{ll'}(t).$$
The first two terms do not depend on time, because equilibrium is stationary. The coefficients $\kappa^{mn}$ are the mixed cumulants of the displacements at the two times. Since $\langle u_l\rangle=0$, the lowest one is
$$\kappa^{11}_{ll'}(t)=\langle u_l(t)u_{l'}(0)\rangle .$$

At $s=-iQ$, $s'=iQ$ the two static averages are complex conjugates, and their product is $d^2$. Expanding the exponential of the cumulant sum, one finds the constant term $d^2$, which scatters elastically, and terms linear in one cumulant. The term linear in $\kappa^{11}$ defines the pure one-phonon part:
$$S_1(\mathbf Q,\omega)=\frac{d^2Q^2}{2\pi N}\int_{-\infty}^{\infty} dt\,e^{i\omega t}\sum_{ll'}e^{-i\mathbf Q\cdot(\mathbf R_l-\mathbf R_{l'})}\langle u_l(t)u_{l'}(0)\rangle .$$
The correlation function here is that of the full Hamiltonian, with every shift and width that anharmonicity causes.

Problem 1, divided by $G_{ll'}$ at $t=0$, reads
$$\frac{\partial\ln G_{ll'}}{\partial t}\bigg|_{t=0}=-\frac{i\hbar}{2M}ss'\delta_{ll'} .$$
Comparison of the coefficients of $ss'$ gives $\dot\kappa^{11}_{ll'}(0)=-(i\hbar/2M)\delta_{ll'}$. The moment formula of Problem 2 then yields the Ambegaokar-Conway-Baym sum rule for the one-phonon part,
$$\boxed{\int_{-\infty}^{\infty}\omega S_1(\mathbf Q,\omega)\,d\omega=\frac{\hbar Q^2}{2M}\,d(\mathbf Q)^2 .}$$
Its share of the full f-sum is the Debye-Waller factor $d^2$.

## Problem 4. Interference and multiphonon terms

How is the remaining share $1-d^2$ divided between the other terms that are linear in a cumulant and the terms that contain products of cumulants?

**Solution.** The logarithmic derivative in Problem 3 contains the product $ss'$ and no other power. Hence
$$\dot\kappa^{mn}_{ll'}(0)=0\qquad\text{for }(m,n)\ne(1,1),\quad m,n\ge1 .$$
A term linear in such a cumulant, for example $\langle u_l(t)\,u_{l'}(0)^2\rangle$, describes interference between scattering with different numbers of displacements at the two times if $m\ne n$. For $m=n>1$ it is a connected correlation of equal powers. In both cases its first moment is zero: it can move intensity within the spectrum, but its positive and negative contributions to $\int\omega S\,d\omega$ cancel.

The elastic term is proportional to $\delta(\omega)$ and has no first moment either. The terms with products of two or more cumulants must therefore supply the rest:

| Part of $S$ | Share of $\hbar Q^2/2M$ |
|---|---|
| elastic | $0$ |
| pure one-phonon | $d^2$ |
| linear in any other cumulant | $0$ |
| products of cumulants | $1-d^2$ |

The sum rule thus also holds for $S_1$ with any finite number of the other linear terms added.

## Problem 5. A harmonic crystal with several atoms per cell

Let a harmonic crystal of $N$ cells have atoms $a$ at $\mathbf r_a$ in the cell, with masses $M_a$ and real scattering lengths $b_a$. Let $\mathbf Q$ be no reciprocal-lattice vector, and let all mode frequencies $\omega_j$ at the reduced wave vector $\mathbf q$ of $\mathbf Q$ be positive. Find the first moment of the one-phonon scattering per cell.

**Solution.** In a harmonic crystal the displacements are Gaussian. With $W_a=\tfrac12\langle(\mathbf Q\cdot\mathbf u_{la})^2\rangle$ the correlation of two scattering amplitudes is
$$e^{-W_a-W_{a'}}\exp\langle\mathbf Q\cdot\mathbf u_{la}(t)\,\mathbf Q\cdot\mathbf u_{l'a'}(0)\rangle ,$$
and the linear term of the exponential is the one-phonon part. Let $\mathbf e_{aj}$ be the orthonormal eigenvectors of the dynamical matrix at $\mathbf q$, with the phase convention that the displacement pattern is $M_a^{-1/2}\mathbf e_{aj}e^{i\mathbf q\cdot\mathbf R_l}$, where $\mathbf R_l$ is the lattice vector of the cell. The sums over cells select $\mathbf q$, and with the Bose occupation $n_j$,
$$S_1=\sum_j\frac{\hbar}{2\omega_j}|F_j|^2\big[(n_j+1)\,\delta(\omega-\omega_j)+n_j\,\delta(\omega+\omega_j)\big],$$
$$F_j=\sum_a\frac{b_a}{\sqrt{M_a}}\,e^{-W_a}\,(\mathbf Q\cdot\mathbf e_{aj})\,e^{-i\mathbf Q\cdot\mathbf r_a}.$$

In the first moment the occupation cancels, since $(n_j+1)-n_j=1$:
$$\int_{-\infty}^{\infty}\omega S_1\,d\omega=\frac\hbar2\sum_j|F_j|^2 .$$
The eigenvectors form a complete set. With Cartesian indices $\alpha,\beta$ this means $\sum_j e_{a\alpha j}\,e^*_{a'\beta j}=\delta_{aa'}\delta_{\alpha\beta}$. All cross terms between different atoms vanish, and
$$\sum_j|F_j|^2=Q^2\sum_a\frac{b_a^2\,e^{-2W_a}}{M_a}.$$
The sum over branches needs neither the frequencies nor the eigenvectors beyond what enters $W_a$. For one atom per cell and $b=1$ it reproduces the boxed rule with $d=e^{-W}$.

## Problem 6. The weight of a broad phonon line

Suppose that a single damped line carries the one-phonon scattering of a Bravais crystal at $\mathbf Q$:
$$S_1=d^2\,\frac{\hbar Q^2}{\pi M}\,\frac1{1-e^{-\hbar\omega/k_BT}}\,\frac{\gamma\omega}{(\omega_0^2-\omega^2)^2+\gamma^2\omega^2},\qquad \gamma,\omega_0>0 .$$
Verify the sum rule, and find the share of the f-sum that this line contributes within $-\Omega\le\omega\le\Omega$.

**Solution.** The last fraction times $\omega$ is even in $\omega$. The thermal factors at $\omega$ and $-\omega$ add up to 1, because
$$\frac1{1-e^{-y}}+\frac1{1-e^{y}}=1 .$$
The integral over the window therefore reduces to positive frequencies. With $x=\omega/\omega_0$ and $g=\gamma/\omega_0$, division by $\hbar Q^2/2M$ gives the share
$$d^2w,\qquad w=\frac2\pi\int_0^{\Omega/\omega_0}\frac{g\,x^2\,dx}{(1-x^2)^2+g^2x^2}.$$

For $\Omega\to\infty$ write the integrand as $g/[(x-1/x)^2+g^2]$. The substitution $x\to1/x$ multiplies it by $1/x^2$ and leaves the integral unchanged. Half the sum of both forms, with $z=x-1/x$ and $dz=(1+1/x^2)\,dx$, is
$$\frac12\int_{-\infty}^{\infty}\frac{g\,dz}{z^2+g^2}=\frac\pi2 .$$
So $w\to1$, and the sum rule holds for every $\omega_0$ and $\gamma$. Softening and broadening of the line leave its first moment unchanged at fixed $d$.

## Problem 7. A hot metal line with copper's atomic mass

A model of an interconnect line is a Bravais crystal of atoms with mass 63.546 amu at 1300 K. A scattering experiment at $Q=$ 7 Å$^{-1}$ covers energy transfers from $-$40 meV to 40 meV. After calibration to the scattering per atom, a made-up reading of $\int\hbar\omega S\,d\omega$ over this window is 0.70 meV. How much of the reading is one-phonon scattering?

For the displacement $u$ along $\mathbf Q$, assume the probability density
$$P(u)\propto\cosh^{-\nu}(u/b),\qquad \nu=\frac{U}{k_BT},$$
with assumed parameters $U=$ 0.4 eV and $b=$ 0.27 Å. This is the Boltzmann factor of the energy $U\ln\cosh(u/b)$, which is harmonic at small $u$ and grows more slowly than a parabola at large $u$. The one-phonon scattering is assumed to be a single line of the form in Problem 6, with $\hbar\omega_0=$ 20 meV and $\hbar\gamma=$ 8 meV.

**Solution.**

*Step 1: the Debye-Waller factor.* With $y=e^{2u/b}$ the Fourier integral of $P$ becomes a beta function. After normalization,
$$d=\frac{\left|\Gamma\!\left(\frac{\nu+iQb}2\right)\right|^2}{\Gamma\!\left(\frac\nu2\right)^2}.$$
Here $\nu=$ 3.57, and the result is $d^2=$ 0.288. This is the one-phonon share of the f-sum over all frequencies.

*Step 2: comparison with a Gaussian.* The term of order $Q^2$ in $\ln d$ is $-Q^2\langle u^2\rangle/2$. Expansion of the gamma functions gives
$$\langle u^2\rangle=\frac{b^2}2\,\psi'\!\left(\frac\nu2\right),$$
where $\psi'$ is the trigamma function. Its value is 0.0271 Å$^2$. A Gaussian density with this same variance would have $e^{-Q^2\langle u^2\rangle}=$ 0.264, which is smaller than $d^2$. In this model the variance alone therefore gives too small a one-phonon share, and the sum rule has to be used with the full average $d$.

*Step 3: the energy scale.* Multiplied by $\hbar$, the full f-sum is the recoil energy
$$E_R=\frac{\hbar^2Q^2}{2M},$$
equal to 1.61 meV. Over all frequencies the one-phonon part supplies $E_Rd^2=$ 0.464 meV.

*Step 4: the finite window.* The integral of Problem 6 gives $w=$ 0.848. The one-phonon contribution to the reading is
$$E_R\,d^2w,$$
which is 0.394 meV, or 56.3 percent of the reading. The remaining 0.306 meV must come from the other terms of Problem 4: the products of cumulants and, since the window is finite, possibly the other linear terms.

The separation used the mass, the average $d$ and the line shape within the window. The force constants of the crystal were not needed.